\section*{Is the charge-pumping current of one defect capped at qf?}

\section*{Question}

I am studying charge pumping in a very small n-channel transistor, where a single interface defect can dominate the signal. The gate switches the interface between inversion and accumulation at frequency $f$. In inversion the defect captures an electron supplied by source and drain. In accumulation it captures a hole supplied by the substrate, and the pair recombines. One electron per period gives a current $qf$.

Does it follow that a current above $qf$ must come from more than one defect? My candidate is an amphoteric dangling bond, which can be positive, neutral or negative, and I do not see how its second transition level enters the argument.

\section*{Answer}

It does not follow. The argument limits the number of electrons by the number of charge states the defect passes through, and it gives one only if there are just two such states. An amphoteric defect can go from $D^+$ to $D^-$ in inversion and back in accumulation. It then transfers two electrons per period, and its current approaches $2qf$. This requires both levels to survive emission between the two gate phases, and both captures to finish in each phase.

\subsection*{What limits the count}

Let $N$ be the number of electrons on the defect, counted from its most positive state. A defect with $K$ transition levels has $0\le N\le K$. For the amphoteric defect $K=2$, and $N=0,1,2$ means $D^+,D^0,D^-$.

Let $J_n$ be the mean net rate at which the defect takes electrons from the conduction band, and $J_p$ the mean net rate at which it takes holes from the valence band. An electron raises $N$ by one and a hole lowers it by one, so
\begin{equation}
\frac{d\langle N\rangle}{dt}=J_n-J_p .
\end{equation}
In the periodic state $\langle N\rangle$ returns to its initial value. The integrals of $J_n$ and $J_p$ over a period are therefore equal. Call their common value $\nu$; the magnitude of the mean current is $I=qf\nu$.

Divide the period into an electron part $e$ and a hole part $h$. Part $e$ begins when the interface Fermi level rises above midgap and ends when it falls below midgap; part $h$ is the rest. It matters where the boundaries lie: the late part of the transition out of inversion, where holes already arrive, belongs to $h$. Integrating the rate equation over the electron part gives
\begin{equation}
\int_e J_n\,dt=\langle N\rangle_e-\langle N\rangle_h+\int_e J_p\,dt ,
\end{equation}
where the subscripts on $\langle N\rangle$ denote the ends of the two parts. Adding the electron flow during the hole part,
\begin{equation}
\nu=\langle N\rangle_e-\langle N\rangle_h+\int_e J_p\,dt+\int_h J_n\,dt .
\end{equation}
If the last two integrals are negligible, which means that each band exchanges carriers with the defect in its own part of the period, then
\begin{equation}
\nu=\langle N\rangle_e-\langle N\rangle_h\le K,\qquad I\le Kqf .
\end{equation}
Your limit is the case $K=1$.

\subsection*{When both levels contribute}

Measure energies from the valence-band edge, and let $E_1=E(+/0)$ and $E_2=E(0/-)$, with $E_2>E_1$. I take $D^0$ to have spin degeneracy 2 and the charged states degeneracy 1. In equilibrium at Fermi level $E_F$, the state probabilities satisfy
\begin{equation}
\frac{P_1}{P_0}=2e^{(E_F-E_1)/kT},\qquad
\frac{P_2}{P_1}=\frac12e^{(E_F-E_2)/kT}.
\end{equation}
The carrier densities are $n=N_ce^{-(E_g-E_F)/kT}$ and $p=N_ve^{-E_F/kT}$. Let $c_{n2}$ be the coefficient for electron capture by $D^0$, and $c_{p1}$ that for hole capture by $D^0$. Detailed balance requires each emission flow to cancel its reverse capture flow in equilibrium. For electron emission from $D^-$, $e_{n2}P_2=c_{n2}nP_1$, hence
\begin{equation}
e_{n2}=c_{n2}n\frac{P_1}{P_2}=2c_{n2}N_ce^{-(E_g-E_2)/kT}.
\end{equation}
For hole emission from $D^+$, $e_{p1}P_0=c_{p1}pP_1$, hence
\begin{equation}
e_{p1}=c_{p1}p\frac{P_1}{P_0}=2c_{p1}N_ve^{-E_1/kT}.
\end{equation}
$E_F$ cancels in both rates.

Now insert a depletion plateau of duration $t_d$ after inversion and another after accumulation. Assume that capture is complete in inversion and accumulation, that capture on the plateaus is negligible, and that a defect which has become neutral by emission does not emit again within $t_d$.

After inversion the defect is $D^-$. It keeps its second electron through the plateau with probability $e^{-e_{n2}t_d}$, so $\langle N\rangle_e=1+e^{-e_{n2}t_d}$. After accumulation it is $D^+$. Emitting a hole means taking an electron from the valence band, so $\langle N\rangle_h=1-e^{-e_{p1}t_d}$. Subtracting,
\begin{equation}
\nu=e^{-e_{n2}t_d}+e^{-e_{p1}t_d}.
\end{equation}
The first term belongs to the upper level and the second to the lower. The sum tends to 2 if both emissions are slow, to 1 if one is fast, and to 0 if both are fast.

Setting each exponent to one defines the edges of the emission window:
\begin{equation}
E_{\rm low}=kT\ln(2c_{p1}N_vt_d),\quad
E_{\rm high}=E_g-kT\ln(2c_{n2}N_ct_d).
\end{equation}
These edges are not sharp. A level on an edge contributes $e^{-1}$, so a current near $2qf$ needs both levels well inside.

\subsection*{A numerical case}

Take round model parameters: $T=300$ K, $E_g=1.1$ eV, $N_c=N_v=2\times10^{19}$ cm$^{-3}$, $E_1=0.45$ eV and $E_2=0.80$ eV. The capture coefficients are $10^{-8}$ cm$^3$/s for $D^0$ and $10^{-7}$ cm$^3$/s for capture by an attractive charged state. They are taken as independent of energy and field. With $kT=0.02585$ eV,
\begin{align}
e_{n2}&=2(10^{-8})(2\times10^{19})e^{-0.30/0.02585}\,\mathrm{s^{-1}}\nonumber\\
&=3.65\times10^6\ \mathrm{s^{-1}},\\
e_{p1}&=2(10^{-8})(2\times10^{19})e^{-0.45/0.02585}\,\mathrm{s^{-1}}\nonumber\\
&=1.10\times10^4\ \mathrm{s^{-1}} .
\end{align}

At $f=100$ kHz, $qf=1.602\times10^{-14}$ A. For $t_d=0.001\,\mu$s the formula gives $\nu=1.9963$. The full periodic master equation, with all capture and emission processes retained, gives $1.9954$, or $I=3.197\times10^{-14}$ A. The difference, 0.00096, comes mostly from inversion itself, where emission from $D^-$ balances capture by $D^0$. With $n=4.179\times10^{17}$ cm$^{-3}$, the capture rate is $c_{n2}n=4.179\times10^9$ s$^{-1}$, so $P_1/P_2=e_{n2}/(c_{n2}n)=0.0009$. That fraction of the second electron is missing before the plateau begins. The remaining $0.0001$ is lost at the start of accumulation, where $D^-$ can still emit its electron before it captures a hole; the ratio of the two rates is $3.65\times10^6/4.179\times10^{10}=0.00009$.

With the frequency held fixed, longer plateaus remove the upper level first:
\begin{center}
\begin{tabular}{ccc}
$t_d$ ($\mu$s) & $\nu$, full & $\nu$, formula\\
0.01 & 1.963 & 1.964\\
0.1 & 1.692 & 1.693\\
1 & 1.015 & 1.015\\
3 & 0.968 & 0.967
\end{tabular}
\end{center}
The same defect thus moves from nearly $2qf$ to nearly $qf$ when only the waveform changes. At $t_d=1\,\mu$s the window runs from 0.333 to 0.767 eV, which leaves $E_2=0.80$ eV outside and $E_1=0.45$ eV inside.

If the lower level is moved to 0.30 eV, it lies as far from the valence band as $E_2$ lies from the conduction band. Both emission rates are then equal, and the levels drop out together: $\nu$ falls from 1.991 at $t_d=0.001\,\mu$s to 0.0007 at $3\,\mu$s. At $3\,\mu$s the formula gives only $0.00004$; the rest of the $0.0007$ is capture on the plateaus, which the formula neglects. Having two levels in the gap is therefore not enough to give $2qf$, or even $qf$. The step at $qf$ in the table comes from the unequal distances of the two model levels from their bands. The levels usually reported for the silicon dangling bond at the Si/SiO$_2$ interface lie near 0.3 and 0.85 eV, closer to the symmetric case, so such a step need not appear for a real defect.

The plateaus are a convenience. With linear ramps of the interface Fermi level instead, the full calculation gives $\nu=1.968$ for $0.01\,\mu$s ramps and $0.977$ for $4\,\mu$s ramps. With the boundaries of $e$ and $h$ at midgap, the two neglected integrals sum to $-0.015$ and $-0.024$ in these cases, so the separation holds approximately and the corrections lower $\nu$. A linear gate-voltage ramp would generally produce a different Fermi-level history.

\subsection*{When the second capture is too slow}

The second condition concerns the time spent in inversion. Suppose accumulation has left the defect in $D^+$, and neglect emission. Let $a_1=c_{n1}n$ and $a_2=c_{n2}n$ be the rates of the first and second electron capture, where $c_{n1}$ refers to capture by $D^+$. Then
\begin{equation}
\dot P_0=-a_1P_0,\qquad \dot P_1=a_1P_0-a_2P_1,
\end{equation}
with $P_0(0)=1$ and $P_1(0)=0$. The first equation gives $P_0=e^{-a_1t}$. Multiplying the second by $e^{a_2t}$ gives
\begin{equation}
\frac{d}{dt}\left(P_1e^{a_2t}\right)=a_1e^{-(a_1-a_2)t}.
\end{equation}
Integration from zero, for $a_1\ne a_2$, yields
\begin{equation}
P_1=\frac{a_1}{a_1-a_2}\left(e^{-a_2t}-e^{-a_1t}\right).
\end{equation}
Since $P_2=1-P_0-P_1$, the mean number captured is $\nu=P_1+2P_2=2-2P_0-P_1$. Collecting the exponentials,
\begin{equation}
\nu=2-\frac{a_1-2a_2}{a_1-a_2}e^{-a_1t}
-\frac{a_1}{a_1-a_2}e^{-a_2t}.
\end{equation}
At short times $\nu\simeq a_1t$, because only the first capture matters. If $a_2\ll a_1$, there is an intermediate range $1/a_1\ll t\ll1/a_2$ in which $\nu\simeq1$. Stopping there would make the amphoteric defect look like a one-level defect.

In the example $a_1=4.179\times10^{10}$ s$^{-1}$ and $a_2=4.179\times10^9$ s$^{-1}$. For $t=0.1$ ns the exponents are 4.179 and 0.4179, so
\begin{equation}
\nu=2-\frac{8}{9}e^{-4.179}-\frac{10}{9}e^{-0.4179}=1.255 .
\end{equation}
The full calculation also gives 1.255, and it reaches 1.999 at 3 ns. These times belong to the carrier density chosen here. A lower density lengthens the capture times in inverse proportion. It also lowers the value finally reached, because $P_1/P_2=e_{n2}/(c_{n2}n)$ in inversion grows as $n$ falls, and a longer inversion does not recover that loss.

\subsection*{What a current above $qf$ tells you}

Under the separation condition, $I>qf$ excludes a single one-level defect. It does not prove that the source is one amphoteric defect, since two one-level defects can also give $2qf$. Even the dependence on inversion time may fail to distinguish them. If $a_1=2a_2$, the first exponential above has zero coefficient and the second has coefficient 2, so
\begin{equation}
\nu=2\left(1-e^{-a_2t}\right).
\end{equation}
This is the result for two independent, identical one-level defects with capture rate $a_2$. For $t=0.2$ ns, with the $D^+$ coefficient reset to $2\times10^{-8}$ cm$^3$/s, the full calculations give 1.1329 for the amphoteric defect and 1.1330 for the pair.

The same caution applies to defect counting. For many independent defects, $I/(qf)$ is the sum of their $\nu$ values. If all are amphoteric and have $\nu=2$, it is twice the number of defects.

The separation condition also needs checking. Suppose electrons and holes coexist at a one-level defect with equal capture coefficients $c$, and neglect emission. In the steady state $cnP_0=cpP_1$. With $P_0+P_1=1$ this gives $P_0=p/(n+p)$, and the recombination rate is
\begin{equation}
R=cnP_0=\frac{cnp}{n+p}.
\end{equation}
For $n=p=10^{16}$ cm$^{-3}$ and $c=10^{-8}$ cm$^3$/s, $R=5\times10^7$ s$^{-1}$, or 50 pairs in $1\,\mu$s. The full cycle with such an overlap gives $\nu=50.7$ from one level. The defect now cycles repeatedly within one gate period, so the number of levels no longer limits the current.

A measured current can also contain a geometric component: channel electrons that fail to return to source and drain and recombine in the substrate. That current does not pass through the interface defect and must be excluded before $I/(qf)$ is interpreted. Tunnelling to traps deeper in the oxide is likewise outside this model.

The numerical output below includes a check of 200 random amphoteric defects under the plateau waveform. The largest $\nu$ found was 2.0000, consistent with the limit $2qf$ when electron and hole exchange are separated.

\section*{Computed values}
\begin{verbatim}
temperature 300 K, kT = 0.02585 eV, gap = 1.1 eV
Nc = 2.0e+19, Nv = 2.0e+19 cm^-3
E1 = 0.45 eV, E2 = 0.80 eV above valence edge
electron capture: D+ 1e-07, D0 1e-08 cm^3/s
hole capture: D- 1e-07, D0 1e-08 cm^3/s
Fermi level acc/mid/inv = 0.1/0.55/1.0 eV
n in inversion = 4.179e+17, p in acc. = 4.179e+17 cm^-3
emission rates: en2 = 3.650e+06, ep1 = 1.103e+04 s^-1
f = 100000 Hz, q*f = 1.6022e-14 A
plateau td (us): nu full, nu formula, current (A)
  0.001: 1.9954, 1.9963, 3.1970e-14
    end inversion: P(D-) = 0.99913; end accumulation: P(D+) = 1.00000
  0.010: 1.9631, 1.9640, 3.1453e-14
  0.100: 1.6925, 1.6931, 2.7116e-14
  0.300: 1.3310, 1.3312, 2.1325e-14
  1.000: 1.0153, 1.0150, 1.6267e-14
  3.000: 0.9679, 0.9675, 1.5507e-14
lower level moved to 0.30 eV: td (us), nu full, nu formula
  0.001: 1.9908, 1.9927
  0.100: 1.3871, 1.3884
  3.000: 0.0007, 0.0000
window at td = 0.01 us: 0.214 to 0.886 eV
window at td = 1.00 us: 0.333 to 0.767 eV
  upper level placed on this edge: nu = 1.3572
window at td = 3.00 us: 0.362 to 0.738 eV
one-level defect at 0.45 eV, td = 0.001 us: nu = 1.0000
one-level defect at 0.80 eV, td = 0.001 us: nu = 0.9987
capture rates: a1 = 4.179e+10, a2 = 4.179e+09 s^-1
inversion time (ns): nu full, nu formula
  0.02: 0.5926, 0.5927
  0.10: 1.2548, 1.2548
  0.30: 1.6825, 1.6829
  1.00: 1.9821, 1.9830
  3.00: 1.9990, 2.0000
D+ capture set to 2e-8 cm^3/s, inversion 0.2 ns:
  amphoteric nu = 1.1329, two one-level = 1.1330
linear ramps of 0.01 us: nu = 1.9678
linear ramps of 4.00 us: nu = 0.9767
largest nu in 200 random amphoteric defects: 2.0000
one level, n = p = 1e+16 cm^-3 for 1.0 us:
  nu = 50.747, steady recombination = 50.000
\end{verbatim}
